Dear colleague,

The error bound for a truncated sum of coherent kernels assumes that the mask has one transmission function, the same for every direction of illumination. I shall mark the step at which this assumption enters, drop it for a model absorber of finite height, and derive the first correction to the image. I then compare the correction with the bound for a conventional KrF source with $\sigma=0.5$ and a cell of $2000$~nm. In the model the correction is independent of the number of kernels, and for the lens, opening and absorber height assumed below it reverses the sign of the error at the centre of the opening.

\medskip\noindent\textit{Conventions.}
I take a scalar field of wavelength $\lambda$ and an aberration-free lens of numerical aperture $\mathrm{NA}$, used in focus. Lateral lengths are given at wafer scale. The mask pattern varies along $x$ with period $p$ and is constant along $y$. The source consists of mutually incoherent points $\mathbf{s}=(s_x,s_y)$, measured in units of $\mathrm{NA}/\lambda$, which fill a disc of radius $\sigma<1$ uniformly. A bar denotes the average over this disc, and angle brackets denote the average over the cell.

The plane wave from the point $\mathbf{s}$ leaves the mask multiplied by a transmission $t(x;\mathbf{s})=\sum_m t_m(\mathbf{s})\,e^{2\pi i m x/p}$. Order $m$ reaches the pupil at $(s_x+u_m,\,s_y)$, where $u_m=m\lambda/(p\,\mathrm{NA})$. Let $P_m(\mathbf{s})$ equal 1 if that point lies in the unit disc and 0 if it does not. The image is the source average of the coherent intensities,
\begin{equation}
I(x)=\overline{|\psi|^2},\qquad
\psi(x;\mathbf{s})=\sum_{m=-J}^{J}P_m(\mathbf{s})\,t_m(\mathbf{s})\,e^{2\pi i m x/p}.
\label{eq:image}
\end{equation}
Here $J$ is the largest order with $u_J<1+\sigma$, since higher orders miss the pupil. A clear mask gives $I=1$, so intensities are fractions of the clear-field value.

\medskip\noindent\textit{Where the assumption enters.}
Suppose that $t_m(\mathbf{s})=t_m$ for all source points. The mask coefficients can then be taken out of the source average in \eqref{eq:image}. With the vector $a_m(x)=t_m e^{2\pi i m x/p}$, the image becomes a quadratic form, which I call the thin-mask image:
\begin{equation}
I_0(x)=a^\dagger T a,\qquad T_{mn}=\overline{P_mP_n}.
\label{eq:tcc}
\end{equation}
The transmission cross-coefficient matrix $T$ is real and symmetric. It is positive semidefinite, because $z^\dagger Tz=\overline{|\sum_m P_mz_m|^2}\ge0$ for any vector $z$. It therefore has orthonormal eigenvectors $v_k$, the coherent kernels, with eigenvalues $L_1\ge L_2\ge\dots\ge0$. Keeping the $K$ largest gives the truncated sum $I_K$ and leaves the error $E_K$:
\begin{equation}
I_K=\sum_{k\le K}L_k|v_k^\dagger a|^2,\qquad
E_K=I_0-I_K=\sum_{k>K}L_k|v_k^\dagger a|^2 .
\label{eq:trunc}
\end{equation}
Each term of $E_K$ is non-negative, so $E_K$ cannot grow with $K$. Each discarded eigenvalue is at most $L_{K+1}$, and the squared projections on all the eigenvectors add up to $a^\dagger a=\sum_{|m|\le J}|t_m|^2$. This sum does not depend on $x$, and by Parseval's theorem it is at most $\langle|t|^2\rangle$. Hence, at every point,
\begin{equation}
0\le E_K(x)\le L_{K+1}\langle|t|^2\rangle .
\label{eq:bound}
\end{equation}

The assumption was used in passing from \eqref{eq:image} to \eqref{eq:tcc}, where it separates the problem into a matrix that describes the optics and a vector that describes the mask. The later steps are linear algebra on that vector. If the mask depends on direction, \eqref{eq:bound} remains true for the difference $I_0-I_K$, with $t$ taken at normal incidence. What is lost is the identity $I=I_0$, and the error of the truncated sum becomes
\begin{equation}
I-I_K=E_K+(I-I_0).
\label{eq:split}
\end{equation}

\medskip\noindent\textit{A mask that depends on direction.}
To calculate $I-I_0$ I use a shadow model. The cell contains one opening of width $d$, centred on $x=0$, in an opaque absorber with vertical walls and physical height $h$. Light crosses this layer along straight paraxial rays, without diffraction inside it and with the phase of the incident plane wave. A ray that touches the absorber is removed. The lens images the mid-height plane of the layer with reduction ratio $M$.

On the mask side a ray from $\mathbf{s}$ has the slope $\mathrm{NA}\,s_x/M$ in the plane across the opening. In crossing the layer it moves sideways by $h\,\mathrm{NA}\,s_x/M$, which at wafer scale is $\ell s_x$, with
\begin{equation}
\ell=\frac{h\,\mathrm{NA}}{M^2},\qquad \varepsilon=\frac{\ell}{p}.
\label{eq:ell}
\end{equation}
A ray that crosses the mid-plane at $x$ enters at $x-\ell s_x/2$ and leaves at $x+\ell s_x/2$. It survives if both points lie in the opening, that is, if $|x|\le(d-\ell|s_x|)/2$. For $\ell\sigma<d$, each source point thus sees a centred opening of width $d-\ell|s_x|$, whose Fourier coefficients are
\begin{equation}
t_m(\mathbf{s})=F_m\!\left(\frac{d}{p}-\varepsilon|s_x|\right),\qquad
F_m(\xi)=\frac{\sin\pi m\xi}{\pi m},\qquad F_0(\xi)=\xi .
\label{eq:shadow}
\end{equation}
At normal incidence $t_m=F_m(d/p)$ and $\langle|t|^2\rangle=d/p$.

\medskip\noindent\textit{The first correction.}
Expanding \eqref{eq:shadow} in $\varepsilon$ gives
\begin{equation}
t_m(\mathbf{s})=t_m-\varepsilon|s_x|\,c_m+r_m,\qquad c_m=\cos\frac{\pi m d}{p},
\label{eq:expand}
\end{equation}
with a remainder $r_m$ of second order. Define $b_m(x)=c_me^{2\pi i m x/p}$, and write the field as $\psi=\psi_0+\delta\psi$, with $\psi_0=\sum_mP_ma_m$. Then
\begin{equation}
\delta\psi=-\varepsilon|s_x|\sum_mP_mb_m+\rho,\qquad
\rho=\sum_mP_m r_m e^{2\pi i m x/p},
\label{eq:field}
\end{equation}
and $I=I_0+2\,\mathrm{Re}\,\overline{\psi_0^*\,\delta\psi}+\overline{|\delta\psi|^2}$. The part linear in $\varepsilon$ is the interference of $\psi_0$ with the first term of $\delta\psi$. Writing $I-I_0=\Delta+R$, where $R$ collects the higher orders, I obtain the first correction
\begin{equation}
\Delta(x)=-2\varepsilon\,\mathrm{Re}\left(a^\dagger Ub\right),\qquad
U_{mn}=\overline{|s_x|\,P_mP_n}.
\label{eq:first}
\end{equation}

The matrix $U$ is the cross-coefficient matrix of the source weighted by $|s_x|$, and it is positive semidefinite by the same argument as $T$. It stands, however, between two different vectors, so the argument that fixed the sign of $E_K$ does not apply to $\Delta$. Equation \eqref{eq:first} also does not contain $K$: keeping all the kernels removes $E_K$ and leaves $\Delta$ unchanged.

Let $\mu$ be the largest eigenvalue of $U$. The Cauchy--Schwarz inequality gives $|a^\dagger Ub|\le\mu\,\|a\|\,\|b\|$, and neither norm depends on $x$. With Parseval's theorem for $\|a\|$,
\begin{equation}
|\Delta(x)|\le B=2\varepsilon\mu\left(\langle|t|^2\rangle\sum_{m=-J}^{J}c_m^2\right)^{1/2}.
\label{eq:B}
\end{equation}

The higher orders, $R=\overline{|\delta\psi|^2}+2\,\mathrm{Re}\,\overline{\psi_0^*\rho}$, can be bounded as well. Since $|F_m'|\le1$, each coefficient changes by at most $\varepsilon|s_x|$, so $|\delta\psi|\le(2J+1)\varepsilon|s_x|$. Since $|F_m''|\le\pi|m|$, Taylor's theorem gives $|r_m|\le\pi|m|\varepsilon^2s_x^2/2$, and summing over the orders gives $|\rho|\le\pi J(J+1)\varepsilon^2s_x^2/2$. The moments of the disc are $\overline{s_x^2}=\sigma^2/4$ and $\overline{s_x^4}=\sigma^4/8$. Applying the Cauchy--Schwarz inequality to the source average of $\psi_0^*\rho$, I find
\begin{equation}
|R(x)|\le Q(x)=\varepsilon^2\sigma^2\left[\frac{(2J+1)^2}{4}+\pi J(J+1)\sqrt{\frac{I_0(x)}{8}}\,\right].
\label{eq:Q}
\end{equation}
Inserting these bounds into \eqref{eq:split} gives the statement that replaces \eqref{eq:bound} in the shadow model:
\begin{equation}
-B-Q\le I-I_K\le L_{K+1}\langle|t|^2\rangle+B+Q .
\label{eq:new}
\end{equation}

\medskip\noindent\textit{Size in your setting.}
The given values are $\lambda=248$~nm, $\sigma=0.5$ and $p=2000$~nm. I assume $\mathrm{NA}=0.6$, a reduction ratio $M=4$, an opening $d=250$~nm and an absorber height $h=100$~nm. The numbers that follow belong to the shadow model with these assumed parameters. They give $\ell=3.75$~nm, $\varepsilon=0.001875$ and $\langle|t|^2\rangle=0.125$.

The orders are spaced by $u_1=0.207$, so $J=7$ and the matrices have 15 rows. The five orders with $|m|\le2$ pass the pupil for all source points. Their rows in $T$ are equal, which leaves at most 11 nonzero eigenvalues. Integrating over $s_y$ reduces the matrix elements to
\begin{equation}
T_{mn}=\frac{2}{\pi\sigma^2}\int_{-\sigma}^{\sigma}Y_{mn}\,ds_x,\qquad
U_{mn}=\frac{2}{\pi\sigma^2}\int_{-\sigma}^{\sigma}|s_x|\,Y_{mn}\,ds_x,
\label{eq:elements}
\end{equation}
where $Y_{mn}\ge0$ is the half-height of the region common to the source and the two shifted pupils:
\begin{equation}
Y_{mn}^2=\max\left\{0,\ \min\left[\sigma^2-s_x^2,\ 1-(s_x+u_m)^2,\ 1-(s_x+u_n)^2\right]\right\}.
\label{eq:height}
\end{equation}
Diagonalisation gives $L_1=7.96$ and $\mu=1.62$.

The thin-mask intensity is $0.885$ at the centre of the opening and $0.324$ at its edge, $x=d/2$. I quote errors in per cent of the clear-field intensity. Equation \eqref{eq:first} gives
\begin{equation}
\Delta(0)=-0.298\,\%,\qquad \Delta(d/2)=-0.180\,\%,
\label{eq:values}
\end{equation}
and \eqref{eq:B} limits $|\Delta|$ to $B=0.569\,\%$ over the whole cell. The remainder bound $Q$ is $0.010\,\%$ at the centre and $0.0081\,\%$ at the edge. At both points it is less than a tenth of $|\Delta|$, so the first correction fixes the sign of $I-I_0$ there.

The table compares the bound \eqref{eq:bound}, the truncation error $E_K$ and the first-order total error $E_K+\Delta$. Its last five columns are in per cent of the clear-field intensity.

\begin{center}
\begin{tabular}{ccccccc}
\hline
 & & & \multicolumn{2}{c}{centre} & \multicolumn{2}{c}{edge}\\
$K$ & $L_{K+1}$ & $L_{K+1}\langle|t|^2\rangle$ & $E_K$ & $E_K+\Delta$ & $E_K$ & $E_K+\Delta$\\
\hline
1 & $0.822$ & $10.3$ & $0.0213$ & $-0.277$ & $2.2146$ & $2.034$\\
2 & $0.212$ & $2.65$ & $0.0213$ & $-0.277$ & $0.1092$ & $-0.071$\\
4 & $0.0760$ & $0.950$ & $0.0028$ & $-0.295$ & $0.0757$ & $-0.105$\\
6 & $0.0417$ & $0.521$ & $0.0010$ & $-0.297$ & $0.0748$ & $-0.105$\\
9 & $0.0130$ & $0.163$ & $0.0004$ & $-0.298$ & $0.0052$ & $-0.175$\\
\hline
\end{tabular}
\end{center}

The first consequence concerns the sign. At the centre $E_1+\Delta+Q$ is negative, and $E_K$ cannot grow with $K$. The truncated sum therefore overestimates the intensity of the shadowed mask at that point for every $K\ge1$. At the edge $E_1+\Delta-Q$ is positive, so with one kernel the error takes both signs within the same image.

The second consequence concerns the magnitude. The ratio of $|\Delta(0)|$ to the bound $L_{K+1}\langle|t|^2\rangle$ is $0.029$ for one kernel and $1.8$ for nine. With nine kernels the overestimate at the centre is at least $|\Delta|-E_9-Q=0.288\,\%$, which exceeds the bound of $0.163\,\%$. Further kernels cannot lower this overestimate or raise the bound. For $K\ge9$, then, $L_{K+1}\langle|t|^2\rangle$ does not limit even the absolute value of $I-I_K$.

To express the correction as a width, set a constant threshold at $I_0(d/2)$, so that the thin-mask image has the width $d$. The slope at the edge is $I_0'(d/2)=-0.00569$~nm$^{-1}$. The image is even in $x$, and to first order each edge moves until the slope compensates $\Delta$. The width at threshold thus changes by
\begin{equation}
\delta d=-\frac{2\Delta(d/2)}{I_0'(d/2)}=-0.63\ \mathrm{nm}.
\label{eq:width}
\end{equation}

\medskip\noindent\textit{What a mask bias absorbs.}
The mean of $|s_x|$ over the source is $s_0=4\sigma/(3\pi)$, so the mean narrowing of the opening is $\ell s_0=0.796$~nm. Writing $U=s_0T+W$ splits the correction into two parts:
\begin{equation}
\Delta=-2\varepsilon s_0\,\mathrm{Re}\left(a^\dagger Tb\right)-2\varepsilon\,\mathrm{Re}\left(a^\dagger Wb\right),\qquad
W_{mn}=\overline{(|s_x|-s_0)P_mP_n}.
\label{eq:bias}
\end{equation}
By \eqref{eq:tcc} and \eqref{eq:expand}, the first part is the first-order change in the image of a thin mask whose opening is narrowed by $\ell s_0$. That mask is independent of direction, so its truncation error obeys \eqref{eq:bound} with the same kernels and eigenvalues. The second part comes from the orders that pass the pupil for a part of the source, since $W_{mn}=0$ when both $|m|\le2$ and $|n|\le2$. It amounts to $0.030\,\%$ at the centre and $0.0018\,\%$ at the edge, in each case less than a fifth of $|\Delta|$ in magnitude. If you evaluate the kernel sum for the width $d-\ell s_0$, its error against the shadowed mask is, to first order in $\varepsilon$, a non-negative truncation error bounded by \eqref{eq:bound} plus this second part.

\medskip\noindent With best regards